\section*{DC self-bias of an oxide target from the capacitive divider}

An rf-driven $\mathrm{SiO_2}$ target faces an $\mathrm{O_2}$ plasma inside large grounded metal walls. The oxide passes no direct current, so it acts as a blocking capacitor and its surface can take up a mean potential. Two sheaths, one at the target and one at the wall, share the rf voltage. Their capacitances fix both the mean potential of the target surface and the mean potential of the plasma.

\subsection*{Conventions and result}

All potentials are measured from the grounded wall. The oxide surface that faces the plasma has the potential
\begin{equation}
V_T(t)=V_{\mathrm{dc}}+V_{\mathrm{rf}}\sin\omega t ,
\label{eq:drive}
\end{equation}
where $V_{\mathrm{rf}}>0$ is an amplitude, not a peak-to-peak value. The self-bias $V_{\mathrm{dc}}$ is the mean potential of this surface, not of the metal plate behind the oxide. The bulk plasma has the uniform potential $V_p(t)$. The sheath voltages, counted positive when the plasma is positive with respect to the surface, are
\begin{equation}
V_w=V_p ,\qquad V_t=V_p-V_T ,\qquad\text{so that}\qquad V_T=V_w-V_t .
\label{eq:sheaths}
\end{equation}
The index $t$ stands for the target and $w$ for the wall. A bar denotes the mean over one rf period. Each sheath is a constant capacitance, $C_t$ or $C_w$. The result to be derived is
\begin{equation}
V_{\mathrm{dc}}=V_{\mathrm{rf}}\,\frac{C_t-C_w}{C_t+C_w},
\qquad
\bar V_p=\frac{V_{\mathrm{rf}}+V_{\mathrm{dc}}}{2}.
\label{eq:result}
\end{equation}

Both routes need one statement about direct current. In the periodic steady state the oxide surface gains no net charge over a period, so the ions and electrons that reach it carry equal and opposite charge. The plasma gains no net charge over a period either, so the same balance holds at the wall.

\subsection*{Route 1: sheath charges and their extremes}

Let $Q_s$ be the net positive space charge in sheath $s$, where $s$ is $t$ or $w$. With a neutral, field-free bulk, a constant capacitance means
\begin{equation}
Q_t=C_tV_t ,\qquad Q_w=C_wV_w .
\end{equation}
The plasma as a whole carries the charge $Q_t+Q_w$, which changes only through particles that reach the surfaces. Let the charge they carry within one period be small compared with this sum. Then
\begin{equation}
Q_t(t)+Q_w(t)=Q_0=\text{constant}.
\label{eq:charge}
\end{equation}

Next, treat the electrons as cold, so that they cannot cross a retarding voltage. Ions arrive throughout the period. If a sheath voltage stayed positive for the whole period, no electrons would arrive and the charge balance at that surface would fail. Each sheath voltage must therefore fall to zero at some instant. Let the electron supply be ample enough to remove any reversed sheath voltage at once. The voltage then does not pass below zero, and
\begin{equation}
\min Q_t=0 ,\qquad \min Q_w=0 .
\end{equation}
By \eqref{eq:charge}, one charge is at its maximum $Q_0$ when the other is zero.

Inserting the charges into \eqref{eq:sheaths} gives
\begin{equation}
V_T=\frac{Q_w}{C_w}-\frac{Q_0-Q_w}{C_t}.
\label{eq:affine}
\end{equation}
This expression rises linearly with $Q_w$. Its maximum lies at $Q_w=Q_0$ and its minimum at $Q_w=0$. Comparison with the extremes of \eqref{eq:drive} yields
\begin{equation}
V_{\mathrm{dc}}+V_{\mathrm{rf}}=\frac{Q_0}{C_w},
\qquad
V_{\mathrm{dc}}-V_{\mathrm{rf}}=-\frac{Q_0}{C_t}.
\label{eq:extremes}
\end{equation}
Subtracting the second equation from the first gives the charge,
\begin{equation}
Q_0=\frac{2V_{\mathrm{rf}}\,C_tC_w}{C_t+C_w},
\end{equation}
and adding them gives the bias,
\begin{equation}
V_{\mathrm{dc}}=\frac{Q_0}{2}\left(\frac1{C_w}-\frac1{C_t}\right)
=V_{\mathrm{rf}}\,\frac{C_t-C_w}{C_t+C_w}.
\end{equation}

Because \eqref{eq:affine} is linear and the mean of $V_T$ lies midway between its extremes, the mean of $Q_w$ lies midway between $0$ and $Q_0$. Hence
\begin{equation}
\bar V_p=\frac{\bar Q_w}{C_w}=\frac{Q_0}{2C_w}=\frac{V_{\mathrm{rf}}+V_{\mathrm{dc}}}{2},
\end{equation}
where the last step uses the first equation in \eqref{eq:extremes}.

\subsection*{Route 2: impedance divider and mean particle currents}

This route keeps the electrons warm and finds each mean sheath voltage from a current balance. Sheath collapse is not imposed.

The same rf current flows through both sheaths. Their impedances are $1/(i\omega C_t)$ and $1/(i\omega C_w)$, so the amplitudes of the two sheath voltages are
\begin{equation}
v_w=V_{\mathrm{rf}}\frac{C_t}{C_t+C_w},\qquad
v_t=V_{\mathrm{rf}}\frac{C_w}{C_t+C_w}.
\label{eq:divider}
\end{equation}
The two voltages oscillate in antiphase:
\begin{equation}
V_w=\bar V_w+v_w\sin\omega t ,\qquad V_t=\bar V_t-v_t\sin\omega t .
\end{equation}

Let the electrons be Maxwellian with temperature $T_e$, and write $\theta=k_BT_e/e$, which is a voltage. Let $n_s$ be the density at the edge of sheath $s$ and $A_s$ the surface area. Ions of mass $M$ enter the sheath at the Bohm speed and give a steady current. Electrons of mass $m$ must overcome the retarding voltage $V_s\ge 0$. The two current magnitudes are
\begin{equation}
I_{i,s}=e n_sA_s\sqrt{\frac{k_BT_e}{M}},\qquad
I_{e,s}=e n_sA_s\sqrt{\frac{k_BT_e}{2\pi m}}\;e^{-V_s(t)/\theta}.
\end{equation}
The mean of the exponential contains the modified Bessel function $I_0$,
\begin{equation}
\frac1{2\pi}\int_0^{2\pi}e^{\mp x\sin\varphi}\,d\varphi=I_0(x),
\end{equation}
for either sign. Equating the mean electron current to the ion current gives
\begin{equation}
\bar V_s=V_f+\theta\ln I_0\!\left(\frac{v_s}{\theta}\right),
\qquad
V_f=\frac{\theta}{2}\ln\frac{M}{2\pi m}.
\label{eq:mean}
\end{equation}
Here $V_f$ is the floating sheath voltage without rf. The density and the area have cancelled, so $V_f$ is the same at both surfaces.

For $v_s\gg\theta$ the asymptotic form $I_0(x)\simeq e^x/\sqrt{2\pi x}$ turns \eqref{eq:mean} into
\begin{equation}
\bar V_s\simeq v_s+\frac{\theta}{2}\ln\frac{M\theta}{4\pi^2 m\,v_s}.
\label{eq:asym}
\end{equation}
The second term is the lowest value that the sheath voltage reaches. The retarding law requires it to be non-negative, which means $v_s/\theta\le M/(4\pi^2m)$.

From \eqref{eq:sheaths}, the bias is $V_{\mathrm{dc}}=\bar V_w-\bar V_t$. The ion mass cancels in this difference, and with \eqref{eq:divider}
\begin{equation}
V_{\mathrm{dc}}\simeq V_{\mathrm{rf}}\,\frac{C_t-C_w}{C_t+C_w}
+\frac{\theta}{2}\ln\frac{C_w}{C_t}.
\label{eq:corrected}
\end{equation}
Neglecting the floating potential and the other terms proportional to $\theta$ leaves $\bar V_s=v_s$. The bias then becomes the first term of \eqref{eq:corrected}, and the plasma potential becomes
\begin{equation}
\bar V_p=\bar V_w=v_w=V_{\mathrm{rf}}\frac{C_t}{C_t+C_w}
=\frac{V_{\mathrm{rf}}+V_{\mathrm{dc}}}{2}.
\end{equation}
Both parts of \eqref{eq:result} are recovered.

\subsection*{What each route assumes}

\textbf{Both routes} take constant sheath capacitances, a uniform bulk potential, a sinusoidal surface potential, and an rf current carried by displacement in the sheaths. Both require zero mean particle current to each surface.

\textbf{Route 1} adds cold electrons in ample supply, which set the minimum of each sheath voltage to zero. It needs ions to arrive throughout the period, but no law for their current and no value of their mass.

\textbf{Route 2} adds Maxwellian electrons with the same temperature at both sheaths, a steady Bohm current of one positive ion species, and retarding sheath voltages throughout the period. Negative ions and electron emission from the surfaces are left out. The simple result further requires that the terms proportional to $\theta$ be dropped against the sheath amplitudes.

\subsection*{Worked example for large walls}

For parallel-plate sheaths of thickness $d_s$, $C_s=\varepsilon_0A_s/d_s$. The wall has the larger capacitance when $A_w/A_t>d_w/d_t$, and \eqref{eq:result} then makes $V_{\mathrm{dc}}$ negative.

Consider a model reactor with assumed capacitances $C_t=50$~pF and $C_w=450$~pF. The oxide has an assumed capacitance $C_b=300$~pF between its metal backing plate and its plasma-facing surface. The rf amplitude on the plate is $V_m=500$~V. The oxide is in series with the two sheaths, so the amplitude on its surface is
\begin{equation}
V_{\mathrm{rf}}=V_m\,\frac{C_b}{C_b+C_tC_w/(C_t+C_w)} .
\end{equation}
This gives $V_{\mathrm{rf}}=435$~V. Equation \eqref{eq:result} then yields
\begin{equation}
V_{\mathrm{dc}}=-348\ \mathrm{V},\qquad
\bar V_p=43.5\ \mathrm{V}.
\end{equation}
The mean voltage across the target sheath is $\bar V_p-V_{\mathrm{dc}}=391$~V.

To evaluate the thermal terms, take an assumed $\theta=3$~V and $\mathrm{O_2^+}$ ions of mass 32~amu. Equation \eqref{eq:mean} gives $V_f=13.7$~V and
\begin{equation}
V_{\mathrm{dc}}=-345\ \mathrm{V},\qquad
\bar V_p=50.4\ \mathrm{V}.
\end{equation}
The lowest sheath voltages are 3.64~V at the target and 6.96~V at the wall. Both are positive, as the retarding law requires. In this model the thermal terms make the bias less negative and raise the mean plasma potential.